# Diffusion-limited consumption by a reactive disk and local loading in etching

## What fails without the diffusion limit

Suppose the etch speed of an exposed metal pad is computed from the gas-kinetic flux $c\bar v/4$, with $c$ the reactant density measured far from the pad. For a pad of 3 mm radius at 1 Torr, with the values used below, this exceeds the ideal diffusion-limited consumption by a factor of about 11. The pad depletes the gas above it, and diffusion cannot refill that gas fast enough. This is local loading: a reactive area lowers its own supply and that of its neighbours.

For an isolated disk of radius $a$ with zero reactant density on its surface, the steady consumption is

$$Q_0=4Dac, \tag{1}$$

where $D$ is the diffusivity. The opposite mistake is also possible. Applied to an opening of 0.5 µm radius at 10 mTorr, equation (1) exceeds the free-molecular supply by more than four orders of magnitude. An implementation therefore needs the conditions of (1) as well as the formula.

## Model and conventions

The gas fills $z>0$. The plane $z=0$ is an inert mask except for the disk $\rho<a$. The reactant is dilute, $D$ is constant, and there is no flow or volume reaction. The density tends to $c$ far away. The flux $j$ is counted positive into the disk, so $j=D\,\partial_z n$ at $z=0$, where $n$ is the local density. In steady state,

$$\nabla^2 n=0,\qquad n=0\ \text{on the disk},\qquad \partial_z n=0\ \text{on the mask}.$$

Define the transport mean free path by $\lambda=3D/\bar v$, with mean thermal speed $\bar v=\sqrt{8k_BT/(\pi m)}$. The diffusion equation requires $\lambda\ll a$. Zero density on the disk further requires surface reaction to be fast compared with diffusion.

## Derivation of the rate

Work with the depletion $u=c-n$, which vanishes far away. A surface element $dA'$ consuming $j\,dA'$ molecules per second produces a depletion $A/R$, where $R$ is the distance from it. The inward flux through a hemisphere is

$$D\frac{A}{R^2}\,2\pi R^2=2\pi DA=j\,dA'.$$

Hence $A=j\,dA'/(2\pi D)$. The factor is $2\pi$ because gas lies on one side of the plane. The gradient of $1/R$ is radial, so it has no normal component on the rest of the plane, as the mask requires. Superposition gives

$$u(P)=\frac{1}{2\pi D}\int_{\rm disk}\frac{j(P')}{R}\,dA'. \tag{2}$$

The flux must make $u=c$ everywhere on the disk. Try

$$j(\rho)=\frac{Q}{2\pi a\sqrt{a^2-\rho^2}}. \tag{3}$$

Its total is correct, since

$$\int_0^a\frac{Q\,2\pi\rho\,d\rho}{2\pi a\sqrt{a^2-\rho^2}}
=\frac Qa\left[-\sqrt{a^2-\rho^2}\right]_0^a=Q.$$

To evaluate (2) at a point $P$ on the disk, use polar coordinates centred on $P$. Then $dA'=R\,dR\,d\theta$, and $R$ cancels the denominator. The two opposite rays at a given angle form one chord. Let $h$ be half its length and $t$ the position measured from its midpoint. If the chord lies at distance $p$ from the disk centre, then $h^2=a^2-p^2$ and $\rho'^2=p^2+t^2$, so $a^2-\rho'^2=h^2-t^2$. Each chord contributes

$$\int_{-h}^{h}\frac{dt}{\sqrt{h^2-t^2}}=\pi,$$

whatever its length. The chord directions cover an angle $\pi$, so the double integral is $\pi^2$ for every $P$ on the disk. Therefore

$$u=\frac1{2\pi D}\,\frac{Q}{2\pi a}\,\pi^2=\frac{Q}{4Da}.$$

This is uniform, as required. Setting $u=c$ gives (1).

No other finite-energy solution exists. The difference $w$ of two solutions vanishes on the disk, has zero normal gradient on the mask, and falls as $1/R$. Multiplying $\nabla^2w=0$ by $w$ and integrating by parts gives $\int|\nabla w|^2dV=0$, because every boundary term vanishes. Thus $w$ is constant, and its far value makes it zero. The edge singularity is harmless: at distance $\delta$ from the edge the squared gradient grows as $1/\delta$, while the volume element contains $\delta\,d\delta$.

A numerical solution of (2) on 300 rings, which did not use profile (3), gave $Q/(Dac)=4.00000$. Its flux agreed with (3) within 1% for $\rho<0.9a$.

## Flux profile and reach of the depletion

With $Q=4Dac$, equation (3) becomes

$$j(\rho)=\frac{2Dc}{\pi\sqrt{a^2-\rho^2}},\qquad
\bar j=\frac{Q_0}{\pi a^2}=\frac{4Dc}{\pi a}. \tag{4}$$

The centre receives $2Dc/(\pi a)$, half the mean. The fraction consumed inside radius $\rho$ is $1-\sqrt{1-\rho^2/a^2}$. It equals one half at $\rho=\sqrt3\,a/2$, so the outer quarter of the area consumes half the molecules. Reactant reaches the edge from the side as well as from above.

If $\nu$ reactant atoms remove one solid atom and the solid has atomic density $n_s$, the mean etch speed is

$$\bar h=\frac{4Dc}{\pi a\,\nu n_s}. \tag{5}$$

At fixed $c$ and $D$, total consumption grows as $a$ while area grows as $a^2$, so the mean etch speed falls as $1/a$.

The depletion over the mask follows from the same chords. Seen from a point at $\rho>a$, a line at angle $\theta$ to the direction of the disk centre passes that centre at distance $\rho|\sin\theta|$. It meets the disk if $|\sin\theta|<a/\rho$, an angular range of $2\arcsin(a/\rho)$. Each such line contributes $\pi$, so

$$\frac{u(\rho)}c=\frac1{2\pi D}\,\frac{4Da}{2\pi a}\,2\pi\arcsin\frac a\rho
=\frac2\pi\arcsin\frac a\rho
\simeq\frac{2a}{\pi\rho}\quad(\rho\gg a). \tag{6}$$

At $\rho=2a$ the gas at the mask is still depleted by one third. The $1/\rho$ tail means that isolation is a demanding condition.

## Finite reaction probability

Even when every arriving atom reacts, the density at the wall is not zero, because the arriving atoms are themselves present there. To estimate the wall density, let $\mu$ be the cosine of the angle between the velocity and the direction into the wall. Take a weakly anisotropic angular distribution $(\bar v/2)(n+\alpha\mu)$. The net flux is

$$j=\int_{-1}^{1}\mu\,\frac{\bar v}{2}(n+\alpha\mu)\,d\mu=\frac{\bar v\alpha}{3},$$

and the flux moving toward the wall is

$$\int_0^1\mu\,\frac{\bar v}{2}(n+\alpha\mu)\,d\mu
=\frac{n\bar v}{4}+\frac{\bar v\alpha}{6}
=\frac{n\bar v}{4}+\frac j2.$$

If a fraction $s$ of the arriving atoms reacts, $j=s(n\bar v/4+j/2)$. Collecting $j$ gives

$$j=kn,\qquad k=\frac{s\bar v/4}{1-s/2},\qquad
b\equiv\frac Dk=\frac{4\lambda}{3}\,\frac{1-s/2}{s}. \tag{7}$$

The last form uses $D=\lambda\bar v/3$. At $s=1$, $b=2\lambda/3$. There $\alpha=1.5n$, so the anisotropy is no longer weak and the result is only an estimate. A planar one-speed transport calculation with isotropic scattering and 16 directions gave $0.7096\lambda$; the converged value is $0.7104\lambda$. The estimate is thus about 6% low for that model. Equation (7) assumes that the surface looks flat over several free paths, which fails within a few $\lambda$ of the disk edge.

## Bounds for a finite reaction velocity

Let $\mathcal R=c/Q$ be the total resistance. For any flux distribution $q$ on the disk with $\int q\,dA=1$, define

$$E[q]=\frac1{2\pi D}\iint\frac{q(P)q(P')}{R}\,dA\,dA'+\frac1k\int q^2\,dA. \tag{8}$$

The true flux $j=Qq_*$ obeys $n=c-u=j/k$ on the disk. Dividing $u+j/k=c$ by $Q$ gives

$$\frac1{2\pi D}\int\frac{q_*(P')}{R}\,dA'+\frac{q_*(P)}k=\mathcal R.$$

Multiplying by $q_*$ and integrating shows $E[q_*]=\mathcal R$. Now put $q=q_*+\eta$ with $\int\eta\,dA=0$. The cross term is $2\mathcal R\int\eta\,dA=0$, so $E[q]=\mathcal R+E[\eta]$. The first term of $E[\eta]$ equals $D\int|\nabla u_\eta|^2dV$, where $u_\eta$ is the depletion produced by $\eta$, and the second is also nonnegative. Thus $\mathcal R$ is the minimum of $E$.

The minimum of a sum is at least the sum of the separate minima. The diffusive minimum is $1/(4Da)$, the case $k\to\infty$. For the surface part, the Cauchy inequality gives $1=(\int q\,dA)^2\le\pi a^2\int q^2dA$, so its minimum is $1/(\pi a^2k)$.

An upper bound comes from the uniform trial $q=1/(\pi a^2)$. At the edge of a disk of radius $r$,

$$\int\frac{dA'}R=\int_{-\pi/2}^{\pi/2}2r\cos\theta\,d\theta=4r.$$

Building the disk from rings of area $2\pi r\,dr$ counts each pair once. The double integral is therefore

$$2\int_0^a(4r)(2\pi r)\,dr=\frac{16\pi a^3}{3}.$$

Dividing by $2\pi D(\pi a^2)^2$ gives $8/(3\pi^2Da)$. Hence

$$\frac1{4Da}+\frac1{\pi a^2k}\le\frac cQ\le
\frac8{3\pi^2Da}+\frac1{\pi a^2k}. \tag{9}$$

The two sides differ by at most 8.1% of the lower one. Ring solutions at $b/a=0.03$, 0.3 and 1 lay between them. Using $1/k=b/D$, the left inequality reads $Q\le4Dac/(1+4b/\pi a)$. Within this open half-space model, (1) is therefore a ceiling.

For small $b/a$, inserting the ideal profile (3) into the surface term does not give a finite correction: $\int q^2dA$ contains $\int\rho\,d\rho/(a^2-\rho^2)$, which diverges logarithmically at the edge. A numerical solution is preferable when the few-percent correction matters.

## Supply distance, volume loss and neighbours

Suppose the density is held at $c$ on a plane $z=L$ instead of at infinity. The depletion of a point sink must vanish there and have zero normal gradient at $z=0$. Images at $z=2mL$, with sign $(-1)^m$ for every nonzero integer $m$, satisfy both conditions. Near the sink they replace $1/R$ by

$$\frac1R+2\sum_{m=1}^{\infty}\frac{(-1)^m}{2mL}=\frac1R-\frac{\ln2}{L}$$

to leading order in $a/L$. This constant lowers the resistance, so for zero density on the disk

$$Q\simeq\frac{4Dac}{1-2a\ln2/(\pi L)}. \tag{10}$$

With finite reaction, the same $\ln2/(2\pi DL)$ is subtracted from the half-space value of $c/Q$. At $L=10a$, a direct finite-volume solution gave $Q/(Dac)=4.1809$; equation (10) gives 4.1847. The direct solutions in this section have a mesh error of about 0.1%, so they do not resolve differences this small.

If the depletion relaxes in the volume so that $\nabla^2u=\kappa^2u$, the point field is $e^{-\kappa R}/R=1/R-\kappa+\dots$. The resistance falls by $\kappa/(2\pi D)$, and the relative rate increase is about $2\kappa a/\pi$ for $\kappa a\ll1$. At $\kappa a=0.05$ the direct solution gave 4.1235, against 4.1315 from the reduced resistance; roughly half of this difference is mesh error.

An equal disk at centre distance $d\gg a$ adds a depletion $Q/(2\pi Dd)$. Then $c=Q/(4Da)+Q/(2\pi Dd)$, and each disk consumes

$$Q\simeq\frac{4Dac}{1+2a/(\pi d)}. \tag{11}$$

At $d=6a$ a panel calculation gave a rate ratio of 0.9036, with a discretization error of about 0.0002, against 0.9041 from (11).

## Worked example: an aluminium pad etched by bromine

Take an fcc-Al pad with $a=3$ mm, etched by Br atoms in argon at 1 Torr and 400 K. Rough process values are $D=170$ cm²/s and $c=2\times10^{14}$ cm⁻³. Removal as AlBr₃ sets $\nu=3$, and $s=1$ is a model assumption. Equation (1) gives

$$Q_0=4(0.0170)(0.003)(2\times10^{20})=4.08\times10^{16}\ \text{s}^{-1}.$$

Dividing by $\pi a^2$ gives a mean flux of $1.443\times10^{17}$ cm⁻² s⁻¹. The lattice constant 0.405 nm, with four atoms per cubic cell, gives $n_s=6.02\times10^{22}$ cm⁻³. Thus

$$\bar h=\frac{1.443\times10^{17}}{3(6.02\times10^{22})}\ \text{cm/s}
\approx8.0\ \text{nm/s}\approx480\ \text{nm/min}.$$

The free-molecular consumption $\pi a^2c\bar v/4$, with $\bar v=326$ m/s, is $4.60\times10^{17}$ s⁻¹. The diffusion value is 0.089 of it, which is the factor of 11 quoted at the start.

The free path is 0.157 mm, so $b/a=0.035$ at $s=1$. The ring solution then gives $Q/Q_0=0.938$, and the centre receives 0.55 of the mean flux instead of 0.50. These figures are uncertain by a few percent, because (7) fails near the edge and the ideal profile places about half the consumption within $3\lambda$ of it. A supply plane at $L=50$ mm alone raises the rate by 2.7%. The finite reaction velocity and the gap together give $0.962Q_0$, or about 460 nm/min.

The diffusion time over the pad radius is $a^2/D=0.53$ ms, and over the gap $L^2/D\approx0.15$ s. The steady solution suits etches much longer than the latter, provided the recess stays shallow compared with $a$.

## Comparison with a real process

The parameters describe plasma etching at about 1 Torr; at millitorr pressures $\lambda$ is far larger. An etch speed of some hundreds of nanometres per minute is a plausible order for aluminium, but the value here follows from the chosen $c$. A real surface may carry oxide, receive ions and react with molecules as well as atoms. Unit sticking is an assumption. The rate depends only weakly on $s$ near $s=1$, where diffusion is the main resistance, but strongly once $s$ is small. At $s=0.1$ the rate falls to $0.524Q_0$, about 250 nm/min before the gap correction. The surface and diffusive resistances in the lower bound of (9) are equal at $s=0.085$; well below that, surface reaction controls the rate.

The other neglected effects have these sizes:

- **Neighbour.** An equal pad at 30 mm lowers each rate by 6.0% in an open half-space.
- **Flow.** A flow of 100 sccm through a gap 200 mm wide has mean speed $U=0.185$ m/s. A parabolic profile has wall shear $S=6U/L$, and shear competes with diffusion at a distance $\sqrt{D/S}$. The scaling estimate $(2a/\pi)\sqrt{S/D}$ is 7%, but it omits a numerical coefficient and the supply plane. Numerical solution for a small sink in linear shear gives a coefficient of 0.32, or about 2% in an open half-space. With the parabolic flow and the supply plane at 50 mm, the change is only about 0.1%: $UL/D\approx0.55$ is modest, and the first-order effect of the flow cancels because reversing the flow cannot change the rate.
- **Volume recombination.** With event rate $k_3n_gn^2$, gas density $n_g$ and two atoms lost per event, linearization about $c$ gives $\kappa^2=4k_3n_gc/D$. A rough $k_3=10^{-32}$ cm⁶/s changes the rate by 0.6% in an open half-space. This increase assumes that production in the volume balances recombination at density $c$; a supply plane at 50 mm, much closer than $1/\kappa\approx0.3$ m, then makes it smaller still. If the atoms come only from the supply plane, recombination instead lowers the density at the mask, by about $\kappa^2L^2/4\approx0.7\%$ even without the pad.
- **Mask loss.** For loss probability $\gamma=10^{-4}$, the loss velocity is $k_m=\gamma\bar v/4$. Balancing $D(c-n)/L=k_mn$ gives $n=c/(1+k_mL/D)$, a reduction of about 2%. At $\gamma=10^{-2}$, $k_mL/D$ would be about 2.4, and an inert mask would be a poor assumption.
- **Dilution and product.** The Br mole fraction is 0.8%, so bulk drift is a correction below 1%. If AlBr₃ stays monomeric and diffuses half as fast as Br, its pressure at the pad is about 5.5 mTorr; pairing into Al₂Br₆ would change this value. The equilibrium vapour pressure of the product must be well above the pressure at the pad for removal to proceed as assumed.

## Where the limit ceases to apply

The ratio of the two supply estimates is

$$\frac{4Dac}{\pi a^2c\bar v/4}=\frac{16D}{\pi a\bar v}=\frac{16\lambda}{3\pi a}. \tag{12}$$

They cross at $a=16\lambda/(3\pi)\approx1.7\lambda$, or 0.27 mm in the example. Near this radius neither limit is a transport solution, and (7) cannot supply one because the disk is no longer large compared with $\lambda$.

For an opening with $a=0.5$ µm at 10 mTorr, with $T$ unchanged and $D$ inversely proportional to pressure, $\lambda=15.7$ mm and the ratio is $5.3\times10^4$. Atoms then reach the opening without colliding nearby, and $\pi a^2c\bar v/4$ is the appropriate arrival rate for an isotropic gas. Depletion can still arise on the scale of the wafer or chamber, but $4Dac$ for the single opening does not describe it.

For implementation, first compute $\lambda/a$. If it is small, obtain $b$ from (7), bracket the rate with (9), and estimate the corrections for supply distance and neighbours. If $\lambda/a$ is large, start from the free-molecular flux; in between, solve the transport problem. The numerical output below lists most of the values used here; for the flow it gives only the scaling estimate.

## Computed results

```
TESTS (D = a = c = 1 unless stated)
Ring-equation rate; formula 4: 4.00000
Depletion at rho = 2a, numerical: 0.33333
Supply at 10a, direct / formula: 4.1809 / 4.1847
Same with b = 0.3a: 2.8690 / 2.8704
Volume loss, kappa a=0.05: 4.1235 / 4.1315
Pair at 6a, rate ratio: 0.9036 / 0.9041
Slip/free path, transport / estimate: 0.7096 / 0.6667
EXAMPLE INPUTS (rough process values)
Pressure: 1.00 Torr; temperature: 400 K
Br diffusivity: 170 cm2/s; Br density: 2.00e+14 cm^-3
Pad radius: 3.0 mm; supply gap: 50 mm
Al lattice constant: 0.405 nm; Br per Al: 3
EXAMPLE RESULTS
Al atom density: 6.021e+22 cm^-3
Br mean speed: 325.6 m/s; free path: 0.1567 mm
Ideal consumption 4Dac: 4.080e+16 atoms/s
Ideal mean flux: 1.443e+17 atoms/(cm2 s)
Ideal mean etch speed: 479.3 nm/min
Free-molecular consumption: 4.603e+17 atoms/s
4Dac / free-molecular value: 0.0886
Radius where the two values cross: 0.2659 mm
Diffusion time a^2/D: 0.529 ms
NEGLECTED EFFECTS
Slip length / radius at s=1: 0.0348
Rate / 4Dac with slip, s=1: 0.9383
Same with transport slip length: 0.9351
Centre / mean flux with slip: 0.5539
Rate / 4Dac at s=0.1: 0.5240
Sticking at equal series resistances: 0.0849
Supply-gap factor alone: 1.0272
Slip and gap together, rate / 4Dac: 0.9622
Etch speed with slip and gap: 461.2 nm/min
Equal pad at 30 mm, rate factor: 0.9401
Flow: 100 sccm, width 200 mm, speed 0.185 m/s
Flow effect, scaling estimate only: 6.91 %
Three-body coefficient, rough: 1.0e-32 cm6/s
Volume-recombination effect: 0.64 %
Mask loss probability, rough: 1.0e-04
Mask-loss velocity times gap / D: 0.0239
Br mole fraction: 0.00828
AlBr3 surface pressure, if its D is half: 5.52 mTorr
Small opening: radius 0.50 um, pressure 10 mTorr
Its free path: 15.67 mm
Its 4Dac / free-molecular value: 5.319e+04
```
